Donor–acceptor pair decay at exact compensation: a wrong attempt and its repair

Model and conventions

An electron on a donor recombines with a hole on an acceptor at distance R at the rate

W(R) = W₀ exp(−2R/a).  (1)

We model GaP with sulfur donors and carbon acceptors at 1.6 K by the following premises. Donors of density N and acceptors of density KN, with K ≤ 1, sit at independent random positions in a continuum. A light pulse leaves all of them neutral at t = 0. Bound carriers neither escape nor hop. Each recombination emits one photon and ionises both centres.

The assumed parameters are N = 2 × 10¹⁷ cm⁻³, a = 2.5 nm and W₀ = 10⁶ s⁻¹, so the numerical results are the model's. The sample is exactly compensated: K = 1.

Q(t) is the fraction of acceptors still neutral, and I = −dQ/dt is the photon rate per acceptor. Integrals over d³R = 4πR² dR cover all separations.

The attempt (wrong for K = 1)

Pick an acceptor with donors at distances R₁, R₂, … and add their rates. Its survival probability is

exp[−W(R₁)t] × exp[−W(R₂)t] × …  (2)

A cell d³R holds a Poisson-distributed number j of donors with mean m = N d³R. With f = exp(−Wt), the average of f^j is exp[m(f − 1)]. Multiplying over all cells gives the Thomas–Hopfield–Augustyniak law,

Q = exp{4πN ∫ [exp(−Wt) − 1] R² dR} = exp(−x),  (3)

where x = NV and V(t) = ∫ [1 − exp(−Wt)] d³R.

Put L = ln(W₀t), integrate by parts and substitute y = Wt. Then V = (π/6)a³ ∫ (L − ln y)³ exp(−y) dy, with y from 0 to W₀t. Extending the upper limit to infinity changes this integral by less than 6 exp(−W₀t)/(W₀t)³, because ln z ≤ z − 1 for z = y/(W₀t). For W₀t ≫ 1, the derivatives of the gamma function at 1 therefore give

V = (π/6)a³ [(L + γ)³ + (π²/2)(L + γ) + 2ζ(3)],  (4)

with γ Euler's constant and ζ the Riemann zeta function. The leading term of ln Q at long times is −(π/6)Na³ ln³(W₀t).

At a delay of 1000 ms, x = 5.00, and the attempt answers

Q = 0.00675 (wrong).

The symptom

Differentiating (3) gives the loss rate of a surviving acceptor:

−d(ln Q)/dt = ∫ W N exp(−Wt) d³R.

The factor N exp(−Wt) is the density of neutral donors at distance R from that acceptor. At large R it equals N, whatever the delay. Yet every photon removes one electron and one hole, so at K = 1 the density of neutral donors must be NQ. At 1000 ms the attempt draws on 2 × 10¹⁷ cm⁻³ of partners while its own answer leaves 1.35 × 10¹⁵ cm⁻³. It contradicts charge balance.

The start of the decay confirms the fault. Let n_A and n_D be the densities of neutral acceptors and donors. Let ρ(R,t) d³R count, per unit volume, the pairs with both members neutral and separation in d³R. Then

dn_A/dt = dn_D/dt = −∫ Wρ d³R.  (5)

Define J₁ = ∫ W d³R = πa³W₀ and J₂ = ∫ W² d³R = πa³W₀²/8. At t = 0 the centres are uncorrelated and ρ = KN². A pair is then lost in three ways:

• It recombines itself, at rate W.
• Its acceptor uses another donor, at mean rate NJ₁.
• Its donor uses another acceptor, at mean rate KNJ₁.

Differentiating (5) with these rates, and using Q = n_A/(KN), gives

d²Q/dt² = NJ₂ + (1 + K)N²J₁² at t = 0.  (6)

Equation (3), with x = NJ₁t − NJ₂t²/2 + …, gives NJ₂ + N²J₁² instead. At K = 1 it misses half of the N² term.

The faulty line

The fault is line (2). It keeps each donor neutral until the chosen acceptor uses it, which omits the third loss channel. That channel is proportional to K. Equation (3) is thus the law of the limit K → 0, in which the donors are majority centres and are not depleted. Equation (4) evaluates an integral that does not contain K, so it stands.

The mended derivation

Keep all three channels, and close the equations with one further premise: each member of a neutral pair is lost to third centres at the same mean rate as any neutral centre of its kind, whatever the pair separation. This closure gives

∂ρ/∂t = [−W + d(ln n_A)/dt + d(ln n_D)/dt] ρ.

Starting from ρ = n_A n_D at t = 0, the solution is

ρ = n_A n_D exp(−Wt).  (7)

Since dV/dt = ∫ W exp(−Wt) d³R, equation (5) becomes dn_A/dt = −n_A n_D dV/dt. Charge balance requires n_D = N − KN(1 − Q), so

dQ/dx = −Q(1 − K + KQ).

The reciprocal 1/Q obeys the linear equation d(1/Q)/dx = (1 − K)/Q + K. With Q = 1 at x = 0,

Q = (1 − K)/{exp[(1 − K)x] − K}.  (8)

For K → 0 this returns (3). Its expansion, Q = 1 − x + (1 + K)x²/2 + …, reproduces (6) for every K. For exact compensation, the limit K → 1 gives

Q = 1/(1 + x).  (9)

The intensity is I = (dx/dt)/(1 + x)², whereas the attempt has I = (dx/dt) exp(−x). From (4),

dx/dt = (π/6)Na³ [3(L + γ)² + π²/2]/t.

Both intensities are therefore 1/t times a function of ln t.

The size of the error

The table compares (3) with (9) at K = 1. The mended values rest on the closure, and x comes from (4).

Delay (ms) | x | Q, wrong | Q, mended | I wrong / I mended
1 | 0.751 | 0.472 | 0.571 | 1.45
10 | 1.62 | 0.198 | 0.382 | 1.36
100 | 2.99 | 0.0501 | 0.250 | 0.799
1000 | 5.00 | 0.00675 | 0.167 | 0.243

Because exp(x) > 1 + x for x > 0, the attempt underestimates the survival at every positive delay. At 1000 ms it is too low by a factor of 24.7. With K = 0.1 and the same N and delay, equation (8) reduces this factor to 1.49.

The intensity ratio is (1 + x)² exp(−x). It peaks at 1.47 for x = 1 and falls through 1 at x = 2.51. The attempt is thus too bright early and too dim late, by a factor of 4.12 at 1000 ms.

A power law I ∝ 1/t^p drawn through the first and last delays has p = 1.43 for the attempt and p = 1.17 for the mended decay. The mended decay is the closer of the two to 1/t.

The red shift with delay

As a further premise, treat each emitting pair as electrostatically isolated: its two ionised centres are point charges, and the fields of all other ionised centres are left out. The attraction between the two lowers the final state, so an isolated pair emits its zero-phonon photon at the energy

E = E∞ + q²/(4πεε₀R).

Here E∞ is the photon energy at infinite separation, q the elementary charge and ε the static dielectric constant. We take ε = 11.1, a compiled room-temperature value for GaP (Ioffe Institute), and assume that it holds at 1.6 K.

By (7), a shell dR emits in proportion to n_A n_D W exp(−Wt) R² dR. A further delay Δt reweights the shells by exp(−WΔt), which increases with R, so the band moves to the red. The emission per pair, proportional to W exp(−Wt), peaks at Wt = 1. This defines the emitting radius

Rₑ = (a/2) ln(W₀t).

Between 1 ms and 1000 ms, Rₑ grows from 8.63 nm to 17.3 nm. The Coulomb term at that radius falls from 15.0 meV to 7.51 meV.

Compensation enters the shell emission through the prefactor n_A n_D, which does not depend on R. Within the closure and the isolated-pair premise, the wrong attempt therefore gives the same normalised spectrum at each delay as the mended derivation, and its error lies in the survival and the intensity.